# A failing check and its repair

Subject: Second-variation spin-orbit coupling and the missing p1/2 character of heavy elements.

```python
"""Second-variation spin-orbit coupling for p states of a heavy model atom.

Result under test: diagonalizing eps_i delta_ij + xi_ij sigma.L in the
scalar-relativistic (SR) eigenstates converges from above to the levels of
  sigma.p K sigma.p + V,   K = c^2/(2c^2 - V),
slowly for p1/2, whose shape near the nucleus low SR states fit badly, and an
added p1/2 local orbital cures most of the error.
Symbols: P = r R(r) radial function; kappa = +1 for p1/2, -2 for p3/2;
sigma.L = -2 for p1/2, +1 for p3/2; xi = matrix of K'/r between SR states.
Hartree atomic units. Radial functions are quintic B-splines, P(0)=P(R)=0.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import BSpline
from scipy.linalg import eigh, eigvalsh
from scipy.sparse import csr_matrix, diags

C_LIGHT = 1.0 / constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
SIGMA_L = {1: -2.0, -2: 1.0}


class RadialProblem:
    """Matrices of the l = 1 radial problem in a hard sphere."""

    def __init__(self, charge, radius, step, first=5e-5, screening=None):
        if screening is None:
            screening = 0.6 * charge ** (1 / 3)
        points = [0.0, first]
        while points[-1] < radius:
            points.append(points[-1] + min(0.25 * points[-1], step))
        mesh = np.array(points) * radius / points[-1]
        self.knots = np.concatenate((np.zeros(5), mesh, np.full(5, mesh[-1])))
        total = len(self.knots) - 6
        self.size = total - 2
        x, gauss = np.polynomial.legendre.leggauss(8)
        width = np.diff(mesh)[:, None]
        r = (mesh[:-1, None] + width * (x + 1) / 2).ravel()
        self.r, self.w = r, (width * gauss / 2).ravel()
        splines = BSpline(self.knots, np.eye(total), 5)
        self.f = csr_matrix(splines(r)[:, 1:-1])
        self.df = csr_matrix(splines(r, 1)[:, 1:-1])
        self.f_over_r = diags(1 / r) @ self.f
        d = 1 + screening * r
        q = 1 + (charge - 1) / d**2
        self.v = -q / r
        self.dv = q / r**2 + 2 * (charge - 1) * screening / d**3 / r
        self.overlap = self.gram(self.f, np.ones_like(r))

    def gram(self, functions, weight):
        return (functions.T @ diags(self.w * weight) @ functions).toarray()

    def solve_scalar(self):
        """SR eigenvalues, eigenvectors, and the spin-orbit matrix xi."""
        k = C_LIGHT**2 / (2 * C_LIGHT**2 - self.v)
        dk = C_LIGHT**2 * self.dv / (2 * C_LIGHT**2 - self.v) ** 2
        h = (self.gram(self.df - self.f_over_r, k)
             + 2 * self.gram(self.f_over_r, k) + self.gram(self.f, self.v))
        self.eps, self.vec = eigh(h, self.overlap)
        xi = self.vec.T @ self.gram(self.f, dk / self.r) @ self.vec
        self.xi = (xi + xi.T) / 2

    def direct_matrix(self, kappa, energy=0.0):
        """Two-component operator in factorized form; energy enters K."""
        k = C_LIGHT**2 / (2 * C_LIGHT**2 + energy - self.v)
        return (self.gram(self.df + kappa * self.f_over_r, k)
                + self.gram(self.f, self.v))

    def direct_level(self, kappa, index, energy=0.0):
        e, c = eigh(self.direct_matrix(kappa, energy), self.overlap,
                    subset_by_index=[index, index])
        return e[0], c[:, 0]

    def second_variation(self, kappa, index, stop, start=0):
        s = slice(start, stop)
        h = np.diag(self.eps[s]) + SIGMA_L[kappa] * self.xi[s, s]
        return eigvalsh(h)[index - start]

    def count(self, cutoff):
        return int(np.searchsorted(self.eps, cutoff))

    def evaluate(self, coefficients, r):
        full = np.concatenate(([0.0], coefficients, [0.0]))
        return BSpline(self.knots, full, 5)(r)


# --- Coulomb potential: levels against the Dirac formula, nuclear exponents
Z = 82
zeta = Z / C_LIGHT
ion = RadialProblem(Z, 1.5, 0.01, first=2e-6, screening=0.0)
ion.solve_scalar()
print(f"speed of light = {C_LIGHT:.6f} a.u.; 1 hartree = {HARTREE_EV:.6f} eV")
for kappa, name in ((1, "2p1/2"), (-2, "2p3/2")):
    g = np.sqrt(kappa**2 - zeta**2)
    dirac = C_LIGHT**2 * (1 / np.sqrt(1 + (zeta / (2 - abs(kappa) + g))**2) - 1)
    expected = 2 * C_LIGHT**2 * dirac / (2 * C_LIGHT**2 + dirac)
    level, state = ion.direct_level(kappa, 0)
    assert abs(level / expected - 1) < 1e-5
    print(f"Z=82 ion {name}: computed {level:.4f}, from Dirac formula "
          f"{expected:.4f} Ha")
    if kappa == 1:
        half_state = state
pair = np.array([2e-5, 4e-5])
for name, coeff, law in (("SR p", ion.vec[:, 0], np.sqrt(3 - zeta**2)),
                         ("p1/2", half_state, np.sqrt(1 - zeta**2))):
    values = np.abs(ion.evaluate(coeff, pair))
    slope = np.log(values[1] / values[0]) / np.log(2)
    assert abs(slope - law) < 0.02
    print(f"exponent of P near nucleus, {name}: {slope:.4f}, law {law:.4f}")

# --- heavy model atom, 6p level (fifth p level, index 4)
BOX, V6 = 10.0, 4
atom = RadialProblem(Z, BOX, 0.015)
atom.solve_scalar()
ref_half, psi_half = atom.direct_level(1, V6)
ref_three, _ = atom.direct_level(-2, V6)
for kappa, ref in ((1, ref_half), (-2, ref_three)):
    assert abs(atom.second_variation(kappa, V6, atom.size) - ref) < 1e-5
print(f"model atom Z=82, sphere radius {BOX:.1f} bohr, {atom.size} splines")
print("SR p levels 2p..6p (Ha): "
      + " ".join(f"{e:.4f}" for e in atom.eps[:5]))
print(f"xi of 6p = {atom.xi[V6, V6]:.6f} Ha")
first_half = atom.eps[V6] - 2 * atom.xi[V6, V6]
first_three = atom.eps[V6] + atom.xi[V6, V6]
print(f"first order: 6p1/2 {first_half:.6f}, 6p3/2 {first_three:.6f} Ha")
print(f"reference:   6p1/2 {ref_half:.6f}, 6p3/2 {ref_three:.6f} Ha")
split = ref_three - ref_half
print(f"splitting: first order {first_three - first_half:.6f}, reference "
      f"{split:.6f} Ha = {split * HARTREE_EV:.4f} eV")

# Dirac levels: K carries the level energy, iterated to self-consistency
dirac_levels = []
for kappa, start_energy in ((1, ref_half), (-2, ref_three)):
    energy = start_energy
    for _ in range(4):
        previous = energy
        energy = atom.direct_level(kappa, V6, energy)[0]
    assert abs(energy - previous) < 2e-6
    dirac_levels.append(energy)
dirac_split = dirac_levels[1] - dirac_levels[0]
assert abs(split / dirac_split - 1) < 0.05
print(f"Dirac: 6p1/2 {dirac_levels[0]:.6f}, 6p3/2 {dirac_levels[1]:.6f}, "
      f"splitting {dirac_split:.6f} Ha")

# --- p1/2 local orbital: p1/2 function with four nodes confined to a sphere
LO_RADIUS = 3.0
h_half = atom.direct_matrix(1)
inside = np.flatnonzero(atom.knots[7:7 + atom.size] <= LO_RADIUS)
block = np.ix_(inside, inside)
lo_energy, lo_vec = eigh(h_half[block], atom.overlap[block],
                         subset_by_index=[V6, V6])
local_orbital = np.zeros(atom.size)
local_orbital[inside] = lo_vec[:, 0]
print(f"local orbital: radius {LO_RADIUS:.1f} bohr, "
      f"energy {lo_energy[0]:.4f} Ha")


def level_with_local_orbital(stop):
    basis = np.column_stack((atom.vec[:, :stop], local_orbital))
    return eigvalsh(basis.T @ h_half @ basis,
                    basis.T @ atom.overlap @ basis)[V6]


# --- convergence with the energy cutoff of the empty states
amplitudes = atom.vec.T @ atom.overlap @ psi_half
cutoffs = [1.0, 10.0, 100.0, 1000.0, 10000.0]
err_half, err_three, err_lo = [], [], []
print("cutoff/Ha, N, errors/mHa: p1/2, p3/2, p1/2 with LO; missing weight")
for cutoff in cutoffs:
    n = atom.count(cutoff)
    err_half.append(atom.second_variation(1, V6, n) - ref_half)
    err_three.append(atom.second_variation(-2, V6, n) - ref_three)
    err_lo.append(level_with_local_orbital(n) - ref_half)
    missing = np.sum(amplitudes[n:] ** 2)
    print(f"{cutoff:8.0f} {n:4d} {1e3 * err_half[-1]:9.3f} "
          f"{1e3 * err_three[-1]:8.3f} {1e3 * err_lo[-1]:8.3f} {missing:.2e}")
for errors in (err_half, err_three, err_lo):
    assert min(errors) > -1e-5 and max(np.diff(errors)) < 1e-5
assert err_half[1] > 4 * err_three[1]
assert err_lo[1] < 0.2 * err_half[1]
slopes = -np.diff(np.log10(err_half))
print("effective exponents of p1/2 error per decade of cutoff: "
      + " ".join(f"{s:.3f}" for s in slopes))

# --- leaving the 2p..5p core states out of the second variation
for cutoff in (10.0, 1000.0):
    n = atom.count(cutoff)
    no_core = atom.second_variation(1, V6, n, start=V6)
    assert no_core <= atom.second_variation(1, V6, n) + 1e-8
    print(f"no core states, cutoff {cutoff:.0f} Ha: p1/2 error "
          f"{1e3 * (no_core - ref_half):.3f} mHa")

# --- trend with nuclear charge at a cutoff of 10 Ha
ratios = []
print("Z, reference splitting/mHa, p1/2 and p3/2 errors/mHa, their ratio")
for charge, index in ((32, 2), (50, 3), (82, 4)):
    a = atom if charge == 82 else RadialProblem(charge, BOX, 0.015)
    if a is not atom:
        a.solve_scalar()
    low, high = (a.direct_level(k, index)[0] for k in (1, -2))
    n = a.count(10.0)
    e_low = a.second_variation(1, index, n) - low
    e_high = a.second_variation(-2, index, n) - high
    ratios.append(e_low / e_high)
    print(f"{charge:3d} {1e3 * (high - low):9.3f} {1e3 * e_low:9.4f} "
          f"{1e3 * e_high:9.4f} {ratios[-1]:7.3f}")
assert ratios[2] > ratios[0] > 3.5

# --- explicit spin-orbital matrix: m = 1, 0, -1 times spin up, down
raising = np.sqrt(2) * np.diag([1.0, 1.0], 1)
ang = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
       np.diag([1.0, 0.0, -1.0])]
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1.0, -1.0])]
sigma_l = sum(np.kron(a, s) for a, s in zip(ang, pauli)).real
n10 = atom.count(10.0)
radial_xi = atom.xi[:n10, :n10]
full = np.kron(np.diag(atom.eps[:n10]), np.eye(6)) + np.kron(radial_xi, sigma_l)
channels = [eigvalsh(np.diag(atom.eps[:n10]) + s * radial_xi)
            for s in (-2.0, 1.0)]
merged = np.sort(np.concatenate((np.repeat(channels[0], 2),
                                 np.repeat(channels[1], 4))))
assert np.max(np.abs(eigvalsh(full) - merged)) < 1e-8
print(f"spin-orbital matrix at 10 Ha: dimension {len(full)}")

# --- exchange field -b sigma_z, lowest 6p state (m_j = -1/2)
FIELD = 0.01
small = RadialProblem(Z, BOX, 0.04)
small.solve_scalar()
assert abs(small.direct_level(1, V6)[0] - ref_half) < 1e-5
pick = [3, 4]                       # (m=0, down) and (m=-1, up)
sl_block = sigma_l[np.ix_(pick, pick)]
sz_block = np.kron(np.eye(3), pauli[2])[np.ix_(pick, pick)]


def magnetic_second_variation(n):
    h = (np.kron(np.diag(small.eps[:n]), np.eye(2))
         + np.kron(small.xi[:n, :n], sl_block)
         - FIELD * np.kron(np.eye(n), sz_block))
    e, c = eigh(h, subset_by_index=[2 * V6, 2 * V6])
    return e[0], np.sum(c[:, 0].reshape(n, 2) ** 2 @ np.diag(sz_block))


# direct calculation in the basis j = 1/2, 3/2 with m_j = -1/2
sz_j = np.array([[1 / 3, np.sqrt(8) / 3], [np.sqrt(8) / 3, -1 / 3]])
metric = np.kron(np.eye(2), small.overlap)
zeeman = np.kron(sz_j, small.overlap)
h_j = (np.kron(np.diag([1, 0]), small.direct_matrix(1))
       + np.kron(np.diag([0, 1]), small.direct_matrix(-2)) - FIELD * zeeman)
e_j, c_j = eigh(h_j, metric, subset_by_index=[2 * V6, 2 * V6])
moment_j = c_j[:, 0] @ zeeman @ c_j[:, 0]
e_all, moment_all = magnetic_second_variation(small.size)
assert abs(e_all - e_j[0]) < 1e-5 and abs(moment_all - moment_j) < 1e-3
print(f"exchange field b = {FIELD:.3f} Ha, lowest 6p state, m_j = -1/2:")
for cutoff in (10.0, 100.0):
    e_cut, moment_cut = magnetic_second_variation(small.count(cutoff))
    print(f"  cutoff {cutoff:.0f} Ha: energy {e_cut:.6f} Ha, "
          f"<sigma_z> {moment_cut:.5f}")
print(f"  direct j basis: energy {e_j[0]:.6f} Ha, <sigma_z> {moment_j:.5f}")
print("success")
```

It fails:

```
speed of light = 137.035999 a.u.; 1 hartree = 27.211386 eV
Z=82 ion 2p1/2: computed -982.7400, from Dirac formula -982.7400 Ha
Z=82 ion 2p3/2: computed -880.3650, from Dirac formula -880.3650 Ha
exponent of P near nucleus, SR p: 1.6262, law 1.6254
exponent of P near nucleus, p1/2: 0.8085, law 0.8012
model atom Z=82, sphere radius 10.0 bohr, 699 splines
SR p levels 2p..6p (Ha): -552.4210 -129.0786 -28.0037 -4.6266 -0.5796
xi of 6p = 0.036020 Ha
first order: 6p1/2 -0.651679, 6p3/2 -0.543620 Ha
reference:   6p1/2 -0.677127, 6p3/2 -0.547179 Ha
splitting: first order 0.108059, reference 0.129948 Ha = 3.5361 eV
Dirac: 6p1/2 -0.677046, 6p3/2 -0.547126, splitting 0.129920 Ha
local orbital: radius 3.0 bohr, energy -0.3696 Ha
cutoff/Ha, N, errors/mHa: p1/2, p3/2, p1/2 with LO; missing weight
       1    8    43.765   10.643   26.006 5.42e-03
      10   17    38.321    7.588   14.146 7.41e-04
     100   47    30.796    4.726    5.786 7.68e-05
    1000  143    21.411    2.342    1.993 7.51e-06
   10000  450    11.041    0.683    0.413 5.87e-07
Traceback (most recent call last):
  File "check.py", line 180, in <module>
    assert err_lo[1] < 0.2 * err_half[1]
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The local orbital was a p1/2 function confined by a hard wall at 3 bohr, so its slope jumped there. The empty bands had to repair this kink, which left an error falling roughly as the inverse square root of the cutoff (14.1 mHa at 10 Ha, where the test allowed 7.7 mHa). The function is now multiplied by 1 − (r/S)², with S the sphere radius, so that value and slope both vanish at the sphere, as a local orbital requires. The failed test and its tolerance are unchanged, and the old hard-wall orbital is kept as a printed comparison with a new test that the smooth one is better at 10 Ha.

Repair:

```diff
@@ -5,5 +5,5 @@
   sigma.p K sigma.p + V,   K = c^2/(2c^2 - V),
 slowly for p1/2, whose shape near the nucleus low SR states fit badly, and an
-added p1/2 local orbital cures most of the error.
+added p1/2 local orbital (LO), ending smoothly, cures most of the error.
 Symbols: P = r R(r) radial function; kappa = +1 for p1/2, -2 for p3/2;
 sigma.L = -2 for p1/2, +1 for p3/2; xi = matrix of K'/r between SR states.
@@ -143,19 +143,26 @@
       f"splitting {dirac_split:.6f} Ha")
 
-# --- p1/2 local orbital: p1/2 function with four nodes confined to a sphere
+# --- p1/2 local orbital: p1/2 function with four nodes confined to a sphere.
+# The hard-wall function has a slope jump at the sphere; the factor
+# 1 - (r/S)^2 makes value and slope vanish there.
 LO_RADIUS = 3.0
 h_half = atom.direct_matrix(1)
 inside = np.flatnonzero(atom.knots[7:7 + atom.size] <= LO_RADIUS)
 block = np.ix_(inside, inside)
-lo_energy, lo_vec = eigh(h_half[block], atom.overlap[block],
-                         subset_by_index=[V6, V6])
-local_orbital = np.zeros(atom.size)
-local_orbital[inside] = lo_vec[:, 0]
-print(f"local orbital: radius {LO_RADIUS:.1f} bohr, "
-      f"energy {lo_energy[0]:.4f} Ha")
-
-
-def level_with_local_orbital(stop):
-    basis = np.column_stack((atom.vec[:, :stop], local_orbital))
+wall_energy, wall_vec = eigh(h_half[block], atom.overlap[block],
+                             subset_by_index=[V6, V6])
+hard_orbital = np.zeros(atom.size)
+hard_orbital[inside] = wall_vec[:, 0]
+window = np.clip(1 - (atom.r / LO_RADIUS) ** 2, 0.0, None)
+product = (atom.f @ hard_orbital) * window
+smooth_orbital = np.linalg.solve(atom.overlap, atom.f.T @ (atom.w * product))
+smooth_orbital /= np.sqrt(smooth_orbital @ atom.overlap @ smooth_orbital)
+smooth_energy = smooth_orbital @ h_half @ smooth_orbital
+print(f"local orbital, radius {LO_RADIUS:.1f} bohr: mean energy hard wall "
+      f"{wall_energy[0]:.4f}, smooth {smooth_energy:.4f} Ha")
+
+
+def level_with_local_orbital(stop, orbital):
+    basis = np.column_stack((atom.vec[:, :stop], orbital))
     return eigvalsh(basis.T @ h_half @ basis,
                     basis.T @ atom.overlap @ basis)[V6]
@@ -165,18 +172,22 @@
 amplitudes = atom.vec.T @ atom.overlap @ psi_half
 cutoffs = [1.0, 10.0, 100.0, 1000.0, 10000.0]
-err_half, err_three, err_lo = [], [], []
-print("cutoff/Ha, N, errors/mHa: p1/2, p3/2, p1/2 with LO; missing weight")
+err_half, err_three, err_lo, err_hard = [], [], [], []
+print("columns: cutoff/Ha, N, errors/mHa of p1/2, p3/2, p1/2 + smooth LO,")
+print("         p1/2 + hard-wall LO; missing weight of p1/2")
 for cutoff in cutoffs:
     n = atom.count(cutoff)
     err_half.append(atom.second_variation(1, V6, n) - ref_half)
     err_three.append(atom.second_variation(-2, V6, n) - ref_three)
-    err_lo.append(level_with_local_orbital(n) - ref_half)
+    err_lo.append(level_with_local_orbital(n, smooth_orbital) - ref_half)
+    err_hard.append(level_with_local_orbital(n, hard_orbital) - ref_half)
     missing = np.sum(amplitudes[n:] ** 2)
     print(f"{cutoff:8.0f} {n:4d} {1e3 * err_half[-1]:9.3f} "
-          f"{1e3 * err_three[-1]:8.3f} {1e3 * err_lo[-1]:8.3f} {missing:.2e}")
-for errors in (err_half, err_three, err_lo):
+          f"{1e3 * err_three[-1]:8.3f} {1e3 * err_lo[-1]:8.3f} "
+          f"{1e3 * err_hard[-1]:8.3f} {missing:.2e}")
+for errors in (err_half, err_three, err_lo, err_hard):
     assert min(errors) > -1e-5 and max(np.diff(errors)) < 1e-5
 assert err_half[1] > 4 * err_three[1]
 assert err_lo[1] < 0.2 * err_half[1]
+assert err_lo[1] < err_hard[1]
 slopes = -np.diff(np.log10(err_half))
 print("effective exponents of p1/2 error per decade of cutoff: "
```

The mended program passes:

```
speed of light = 137.035999 a.u.; 1 hartree = 27.211386 eV
Z=82 ion 2p1/2: computed -982.7400, from Dirac formula -982.7400 Ha
Z=82 ion 2p3/2: computed -880.3650, from Dirac formula -880.3650 Ha
exponent of P near nucleus, SR p: 1.6262, law 1.6254
exponent of P near nucleus, p1/2: 0.8085, law 0.8012
model atom Z=82, sphere radius 10.0 bohr, 699 splines
SR p levels 2p..6p (Ha): -552.4210 -129.0786 -28.0037 -4.6266 -0.5796
xi of 6p = 0.036020 Ha
first order: 6p1/2 -0.651679, 6p3/2 -0.543620 Ha
reference:   6p1/2 -0.677127, 6p3/2 -0.547179 Ha
splitting: first order 0.108059, reference 0.129948 Ha = 3.5361 eV
Dirac: 6p1/2 -0.677046, 6p3/2 -0.547126, splitting 0.129920 Ha
local orbital, radius 3.0 bohr: mean energy hard wall -0.3696, smooth -0.1898 Ha
columns: cutoff/Ha, N, errors/mHa of p1/2, p3/2, p1/2 + smooth LO,
         p1/2 + hard-wall LO; missing weight of p1/2
       1    8    43.765   10.643   17.822   26.006 5.42e-03
      10   17    38.321    7.588    1.190   14.146 7.41e-04
     100   47    30.796    4.726    0.031    5.786 7.68e-05
    1000  143    21.411    2.342    0.002    1.993 7.51e-06
   10000  450    11.041    0.683    0.001    0.413 5.87e-07
effective exponents of p1/2 error per decade of cutoff: 0.058 0.095 0.158 0.288
no core states, cutoff 10 Ha: p1/2 error 8.251 mHa
no core states, cutoff 1000 Ha: p1/2 error -36.017 mHa
Z, reference splitting/mHa, p1/2 and p3/2 errors/mHa, their ratio
 32    16.875    0.5907    0.1336   4.421
 50    29.374    2.9246    0.6232   4.693
 82   129.948   38.3209    7.5883   5.050
spin-orbital matrix at 10 Ha: dimension 102
exchange field b = 0.010 Ha, lowest 6p state, m_j = -1/2:
  cutoff 10 Ha: energy -0.642953 Ha, <sigma_z> 0.48983
  cutoff 100 Ha: energy -0.650442 Ha, <sigma_z> 0.48325
  direct j basis: energy -0.681084 Ha, <sigma_z> 0.45450
success
```
